# The local plasma formula for C6 and why it needs a gap

## What goes wrong

Take two molecules whose densities do not overlap. An energy functional that adds up contributions, each computed from the density and its gradient at one point, gives no attraction between them: every point sees the same density as in the isolated molecule. The dispersion energy $-C_6/R^6$ is missing. A formula for $C_6$ in terms of the two densities would supply it.

The Andersson-Langreth-Lundqvist (ALL) formula does this by treating each volume element as a small piece of plasma. Used without restriction, it brings a second fault: the nearly empty tail responds to a static field as easily as the interior. For two benzene molecules, in the basis used below, it then gives $C_6=3359$ a.u., against 1545 a.u. from the random-phase approximation (RPA) on the same orbitals, and the static polarizability is infinite for a density with an unbounded tail.

Hartree atomic units are used, $n$ is the electron density, and $R$ is large compared with the molecules but small enough that retardation can be neglected.

## Simple case: two pieces of plasma

Let a volume element $dV_a$ contain $N_a=n_a\,dV_a$ electrons over a fixed positive background. Displace the electrons by $x$ along a longitudinal disturbance. The polarization is $P=-n_ax$, its field is $E=-4\pi P=4\pi n_ax$, and the force on each electron is $-E=-4\pi n_ax$. The electrons oscillate with

$$\omega_a^2=4\pi n_a .$$

A second element $b$ lies at distance $R$. Expanding $1/|\mathbf R+\mathbf x_b-\mathbf x_a|$ to the term bilinear in the displacements gives the coupling $N_aN_b\,\mathbf x_a\!\cdot T\mathbf x_b$, with

$$T_{ij}=-\partial_i\partial_j\frac1R=\frac{\delta_{ij}-3\hat R_i\hat R_j}{R^3}.$$

Its eigenvalues are $t=1/R^3,\,1/R^3,\,-2/R^3$, so $\mathrm{Tr}\,T^2=6/R^6$.

The collective masses are $N_a$ and $N_b$. With $y=\sqrt N\,x$ both become one, and for each direction the squared frequencies are the eigenvalues of

$$\begin{pmatrix}\omega_a^2&g\\ g&\omega_b^2\end{pmatrix},\qquad g=\sqrt{N_aN_b}\,t .$$

Their sum is $\omega_a^2+\omega_b^2$ and their product is $\omega_a^2\omega_b^2-g^2$. Hence

$$(\Omega_++\Omega_-)^2=\omega_a^2+\omega_b^2+2\sqrt{\omega_a^2\omega_b^2-g^2}\simeq(\omega_a+\omega_b)^2-\frac{g^2}{\omega_a\omega_b}.$$

Taking the root to the same order, the zero-point energy changes by

$$\tfrac12(\Omega_++\Omega_--\omega_a-\omega_b)\simeq-\frac{g^2}{4\omega_a\omega_b(\omega_a+\omega_b)} .$$

Summing $t^2$ over the three directions gives $6/R^6$, and so

$$\Delta E=-\frac{3}{2}\,\frac{N_aN_b}{\omega_a\omega_b(\omega_a+\omega_b)}\,\frac1{R^6}.\tag{1}$$

Check with $n_a=0.1$ and $n_b=0.001$ bohr$^{-3}$. Diagonalizing the coupled oscillators gives a $C_6$ per unit volume squared of 0.000968 a.u., and (1) gives the same.

## Generalization: two molecules in the RPA

Equation (1) suggests adding up pairs of elements. The RPA shows what that assumes. Its correlation energy is

$$E_c=\frac1{2\pi}\int_0^\infty du\,\mathrm{Tr}\left[\ln(1-\chi_0v)+\chi_0v\right],$$

where $\chi_0(iu)$ is the independent-electron density response and $v$ the Coulomb interaction. Without overlap $\chi_0$ is block diagonal, with blocks $\chi_{0A},\chi_{0B}$, while $v$ has blocks $v_A,v_B$ and an off-diagonal block $V$. The linear term $\mathrm{Tr}\,\chi_0v$ contains no $V$ and cancels in the interaction energy. In the logarithm, factor out the diagonal blocks:

$$1-\chi_0v=\begin{pmatrix}1-\chi_{0A}v_A&0\\0&1-\chi_{0B}v_B\end{pmatrix}\begin{pmatrix}1&-\chi_AV\\-\chi_BV^T&1\end{pmatrix},$$

with $\chi_A=(1-\chi_{0A}v_A)^{-1}\chi_{0A}$ and likewise for $B$. The first factor belongs to the separate molecules. The determinant of the second is $\det(1-\chi_AV\chi_BV^T)$. Therefore

$$E_{\rm int}=\frac1{2\pi}\int_0^\infty du\,\mathrm{Tr}\ln(1-\chi_AV\chi_BV^T)\simeq-\frac1{2\pi}\int_0^\infty du\,\mathrm{Tr}\,\chi_AV\chi_BV^T .$$

The determinant identity was tested on random matrices. The last form is the leading order at large $R$.

Charge conservation removes the monopole terms of $V$, leaving $V\to\mathbf r\cdot T\mathbf r'$. Since $\int\!\!\int r_i\,\chi\,r'_j=-\alpha_{ij}$, the two minus signs cancel. Averaging over independent orientations replaces each tensor by its mean $\alpha=\mathrm{Tr}\,\alpha_{ij}/3$, and the trace becomes $6\alpha_A\alpha_B/R^6$:

$$C_6=\frac3\pi\int_0^\infty du\,\alpha_A(iu)\,\alpha_B(iu).\tag{2}$$

Now comes the local approximation. A uniform plasma has $\epsilon(iu)=1+\omega_p^2/u^2$ with $\omega_p^2=4\pi n$. If the applied field equals the displacement $D=\epsilon E$, as for a longitudinal disturbance, then

$$P=\frac{D-E}{4\pi}=\frac1{4\pi}\left(1-\frac1\epsilon\right)D=\frac1{4\pi}\frac{\omega_p^2}{\omega_p^2+u^2}\,D .$$

Using this at every point with the local density gives

$$\alpha(iu)=\int d^3r\,\frac{n(\mathbf r)}{\omega_p^2(\mathbf r)+u^2}.\tag{3}$$

Two things have been given up: the response at one point to fields at other points, and the surface charges that make the inner field depend on the shape of the body.

Insert (3) into (2). For two frequencies $a,b$, partial fractions give

$$\int_0^\infty\!\frac{du}{(a^2+u^2)(b^2+u^2)}=\frac{1}{b^2-a^2}\,\frac\pi2\left(\frac1a-\frac1b\right)=\frac{\pi}{2ab(a+b)} .$$

The prefactor is $(3/\pi)(\pi/2)=3/2$, as in (1). With $n=\omega_p^2/4\pi$ it becomes $3/(32\pi^2)$, and with $\omega_p=2\sqrt{\pi n}$,

$$\frac{\omega_p\omega_p'}{\omega_p+\omega_p'}=2\sqrt\pi\,\frac{\sqrt{nn'}}{\sqrt n+\sqrt{n'}} .$$

The result is the ALL formula:

$$C_6=\frac3{32\pi^2}\int_A\!\int_B\frac{\omega_p\omega_p'}{\omega_p+\omega_p'}=\frac{3}{16\pi^{3/2}}\int_A\!\int_B\frac{\sqrt{n\,n'}}{\sqrt n+\sqrt{n'}} .\tag{4}$$

## First limit: an exponential tail

At $u=0$ the integrand of (3) is $n/(4\pi n)=1/4\pi$, whatever the density. Hence $\alpha(0)=V/4\pi$, where $V$ is the volume in which any density is present. For an unbounded tail this is infinite.

A finite system with a lowest dipole excitation energy $\omega_1>0$ cannot behave so. In its ground state $\alpha(iu)=\sum_jf_j/(\omega_j^2+u^2)$ with $f_j\ge0$ and $\sum_jf_j=N$, so $\alpha(0)\le N/\omega_1^2$.

To see what this does to $C_6$, take $n=n_0e^{-2\kappa r}$. Then

$$\alpha(iu)=\int_0^\infty\frac{r^2\,dr}{1+u^2/4\pi n}=\int_0^\infty\frac{r^2\,dr}{1+e^{2\kappa(r-R_u)}},\qquad R_u=\frac1\kappa\ln\frac{\sqrt{4\pi n_0}}u .$$

This is a smoothed step at $R_u$, where $\omega_p=u$. The sharp step gives $R_u^3/3$. For the smoothing, put $r=R_u\pm t/2\kappa$: the part gained outside and the part lost inside carry the same weight $1/(1+e^t)$, and the difference of the squares is $(R_u+t/2\kappa)^2-(R_u-t/2\kappa)^2=2R_ut/\kappa$. With $dr=dt/2\kappa$ and $\int_0^\infty t\,dt/(1+e^t)=\pi^2/12$,

$$\alpha(iu)\simeq\frac{R_u^3}3+\frac{\pi^2R_u}{12\kappa^2}.\tag{5}$$

The inner integral was extended from $t=2\kappa R_u$ to infinity, which leaves an error that vanishes as $u\to0$.

For $N=2$ and $\kappa=1$ bohr$^{-1}$, $n_0=N\kappa^3/\pi$. At $u=10^{-4}$ hartree both direct integration and (5) give 367.4 bohr$^3$; at $10^{-6}$ hartree both give 1105.0 bohr$^3$. The growth has no end, but it is slow: it follows the cube of a logarithm. Thus $\alpha^2\sim[\ln(1/u)]^6/9\kappa^6$ is integrable at $u=0$, and the uncut $C_6$ is finite: 255.5 a.u., from the frequency integral and from the double integral (4) alike.

So a cutoff or gap is not needed to keep $C_6$ finite for an exponential tail. It is needed to keep $\alpha(0)$ finite, and to remove from $C_6$ a soft response that a system with a finite excitation energy does not have.

## Why the tail cannot respond as a plasma

Local response assumes a density that varies slowly. The homogeneous gas shows what happens at a finite wavevector $q$. An electron $\mathbf k$ lifted to $\mathbf k+\mathbf q$ costs $\Delta=q^2/2+\mathbf k\cdot\mathbf q$. Summing over the Fermi sphere and both spins (transitions into occupied states cancel in pairs),

$$-\chi_0(q,iu)=2\int_{k<k_F}\frac{d^3k}{(2\pi)^3}\,\frac{2\Delta}{\Delta^2+u^2},\qquad\epsilon=1-\frac{4\pi}{q^2}\chi_0 .$$

For $q\to0$ at fixed $u$, the fraction becomes $2\Delta/u^2$. The term $\mathbf k\cdot\mathbf q$ averages to zero, so $-\chi_0=nq^2/u^2$ and $\epsilon=1+\omega_p^2/u^2$, the local result.

For low density, $k_F\ll q$, every electron has $\Delta\simeq q^2/2$. Then $-\chi_0=nq^2/(q^4/4+u^2)$, hence $\epsilon-1=\omega_p^2/(q^4/4+u^2)$ and

$$1-\frac1\epsilon=\frac{\epsilon-1}{\epsilon}=\frac{\omega_p^2}{\omega_p^2+q^4/4+u^2}.\tag{6}$$

As the density falls, $\omega_p\to0$, but the response frequency stays at $q^2/2$, the kinetic energy of one electron set into motion with wavevector $q$. The local formula omits this cost. Both limits were tested against the integral over the Fermi sphere.

Local response at $u\sim\omega_p$ needs $|\Delta|\ll\omega_p$. With the Fermi velocity $v_F=k_F$, the term $\mathbf k\cdot\mathbf q$ is of order $qv_F$, so there are two conditions: $qv_F\ll\omega_p$ and $q^2/2\ll\omega_p$. At $q=\omega_p/v_F$ one has $q^2/2=\omega_p^2/2v_F^2$, which is below $\omega_p$ if $\omega_p<2v_F^2$, that is for $n$ above about $4\times10^{-5}$ bohr$^{-3}$. There the first condition fails first; at lower density the second does. For $n=0.001$ bohr$^{-3}$ and $u=\omega_p$, the response divided by its local value is 1.00 at $qv_F/\omega_p=0.01$, 0.72 at 1 and 0.07 at 3. At the last point $q^2/2\simeq5\,\omega_p$ dominates, and (6) alone gives 0.067. The change is gradual, so a sharp cutoff is a model of it.

## First remedy: discard the tail

ALL take $|\nabla n|/6n$ as the local wavevector and keep the points where

$$\frac{|\nabla n|}{6n}<\frac{\omega_p}{v_F}=\frac{\sqrt{4\pi}}{(3\pi^2)^{1/3}}\,n^{1/6}=1.146\,n^{1/6}.\tag{7}$$

The factor 6 belongs to the prescription; the gas argument fixes the scale, not this number. In an exponential tail the left side is the constant $\kappa/3$, while the right side falls with $n$, so (7) is a density cutoff at $n=(\kappa/3.44)^6$. The responding volume, and with it $\alpha(0)$, becomes finite.

The price appears at high frequency. From (3), $u^2\alpha(iu)\to\int n$ as $u\to\infty$, which should be $N$. After the cutoff it is the number of electrons kept.

## Second remedy: a local gap

Equation (6) offers a remedy that discards nothing. Let $q=c\,|\nabla n|/n$. Then $q^4/4$ becomes

$$\omega_g^2=C\left|\frac{\nabla n}{n}\right|^4,\qquad C=\frac{c^4}4 .$$

This is the gap of VV10, whose adjusted value $C=0.0093$ corresponds to $c=(4C)^{1/4}=0.44$. The gas explains the fourth power; it does not supply $C$. VV10 uses

$$\omega_0^2=\omega_g^2+\frac{\omega_p^2}3,\qquad\alpha(iu)=\int\frac{n\,d^3r}{\omega_0^2+u^2},\tag{8}$$

and the frequency integral used above gives

$$C_6=\frac32\int_A\!\int_B\frac{n\,n'}{\omega_0\omega_0'(\omega_0+\omega_0')} .$$

In the tail the integrand of $\alpha(0)$ is now $n/\omega_g^2$, which decays with the density. At high frequency $u^2\alpha\to N$, so the sum rule holds. For the exponential model density $C_6$ falls from 255.5 to 16.5 a.u.

The size of the gap is physically sensible. Far outside, an orbital bound by the ionization energy $I$ obeys $-\frac12\psi''=-I\psi$, so $\psi\sim e^{-\kappa r}$ with $\kappa=\sqrt{2I}$. Then $|\nabla n|/n=2\kappa$ and

$$\omega_g=\sqrt C\,4\kappa^2=8\sqrt C\,I=0.77\,I .$$

Both remedies fail locally where the density is low but its gradient vanishes, as midway between two equal, distant atoms. There $\omega_g=0$, condition (7) is always met, and the soft response returns.

## Second limit: a metal sphere

The factor $1/3$ in (8) has another origin. A sphere of radius $R_s$ with dielectric function $\epsilon=1+\omega_p^2/u^2$ has

$$\alpha(iu)=R_s^3\,\frac{\epsilon-1}{\epsilon+2}=R_s^3\,\frac{\omega_p^2/3}{\omega_p^2/3+u^2},$$

because its surface charges reduce the inner field less than those of a slab do. Equation (8) without gap gives this result, since $\int n\,d^3r=R_s^3\omega_p^2/3$. Equation (3) gives one third of it at $u=0$ and puts the pole at $\omega_p$.

For $R_s=1$ and $\omega_p=1$, $C_6$ is 0.433 a.u. classically and 0.083 a.u. from (4), a factor $3\sqrt3=5.2$. The uncut ALL formula is therefore not too large for every body: it is too small for a compact metal sphere and too large where a soft tail dominates.

Nor can the $1/3$ replace the gap. With $C=0$, $\omega_0=\omega_p/\sqrt3$ everywhere, the denominator $\omega_0\omega_0'(\omega_0+\omega_0')$ shrinks by $3\sqrt3$, and $C_6$ is $3\sqrt3$ times the uncut ALL value. The static polarizability is $3V/4\pi$, still infinite.

## A real case: benzene

The molecule is a planar regular hexagon with chosen bond lengths of 1.40 Å (CC) and 1.09 Å (CH). The density is that of PBE with aug-cc-pVDZ on carbon and cc-pVDZ on hydrogen. The comparison level is direct RPA on the PBE orbitals in the same basis, with carbon 1s frozen. It leaves out the exchange-correlation kernel and has a basis error, so it is neither exact nor experiment. Its in-plane static polarizability, 75.60 bohr$^3$, agrees with 75.62 bohr$^3$ from a separate finite-field calculation with the exchange-correlation potential held fixed.

First apply (3) and (4) with a plain density threshold:

| keep $n$ above (bohr$^{-3}$) | $\alpha(0)$ (bohr$^3$) | $C_6$ (a.u.) |
|---|---|---|
| $10^{-3}$ | 64 | 1144 |
| $10^{-4}$ | 116 | 1785 |
| $10^{-5}$ | 191 | 2299 |
| $10^{-6}$ | 298 | 2669 |
| none | not finite | 3359 |

Neither column settles over these thresholds. At far lower ones $C_6$ levels off, but at its uncut value, while $\alpha(0)$ keeps growing. The RPA value 1545 lies between the first two rows, but nothing in the local formula selects that threshold. The last row depends on the basis, since Gaussian functions misrepresent the far tail.

The two remedies compare with RPA as follows:

| | $\alpha(0)$ (bohr$^3$) | $C_6$ (a.u.) | $C_6$ (eV Å$^6$) |
|---|---|---|---|
| ALL, cutoff (7) | 75.7 | 1290 | 771 |
| VV10 | 62.6 | 1783 | 1065 |
| RPA | 63.6 | 1545 | 923 |

The sharp cutoff makes the ALL row sensitive to the integration grid, by about 1%. Relative to RPA in this basis, $C_6$ is too large by a factor of 2.17 without cutoff, 17% too small with cutoff (7) and 15% too large in VV10. With $C=0$, VV10 would give 17452 a.u., eleven times the RPA value, so the gap is what makes it usable here.

The ALL row deserves a closer look: its $\alpha(0)$ is above RPA and its $C_6$ below. For a single pole at $\bar\omega$, (2) gives $C_6=\frac34\alpha(0)^2\bar\omega$. Used as a definition of an effective frequency,

$$\bar\omega_{\rm ALL}=\frac{4\times1290}{3\times75.7^2}=0.30,\quad\bar\omega_{\rm VV10}=0.61,\quad\bar\omega_{\rm RPA}=0.51\ \text{hartree}.$$

The ALL response is too large at $u=0$ and too soft, and the two deviations partly cancel in $C_6$.

The position of the cutoff can also be read off. The highest occupied PBE level, $-0.232$ hartree, gives $2\kappa=1.36$ bohr$^{-1}$ and a border at $6\times10^{-5}$ bohr$^{-3}$. Yet $\alpha(0)=75.7$ bohr$^3$ corresponds to a threshold between $10^{-3}$ and $10^{-4}$. In this region the computed density, which has no diffuse functions on hydrogen, is steeper than the asymptotic form: for $n$ between $5\times10^{-5}$ and $2\times10^{-4}$ bohr$^{-3}$ the median of $|\nabla n|/n$ is 1.96 bohr$^{-1}$. Equation (7) then puts the border near $(1.96/6.88)^6\simeq5\times10^{-4}$ bohr$^{-3}$, in the range found. For the same reason the VV10 gap there is about $\sqrt C\,(1.96)^2=0.37$ hartree, twice its asymptotic 0.18 hartree.

Finally, cutoff (7) keeps only about 33 of the 42 electrons. The thin outer tail is an unlikely place for the missing 9; the carbon cores are a likelier one. As an estimate, take a hydrogen-like core $n=(2\cdot6^3/\pi)e^{-12r}$. The left side of (7) is 2, so the point is kept if $n>(2/1.146)^6\simeq28$ bohr$^{-3}$, that is for $r<0.13$ bohr. About 21% of the core charge lies inside, and 9.5 of the 12 core electrons would be dropped. This is of the size of the missing 9; the estimate leaves out screening and the valence density in the same region, so closer agreement is not to be expected. The loss matters little for $\alpha(0)$: a sphere of radius 0.5 bohr contributes $r^3/3=0.04$ bohr$^3$ in the local model. It does spoil the high-frequency limit, where VV10 recovers 42.0 electrons.

The program's results are listed in the numerical output below; the other numbers follow from the formulas in the text.

## Calculated quantities

```
pair n=0.1, 0.001 bohr^-3: C6 density, zero-point 0.00096802 a.u.
pair n=0.1, 0.001 bohr^-3: C6 density, formula    0.00096802 a.u.
model tail: N = 2, kappa = 1.0 bohr^-1
model u=1e-02 hartree: alpha 64.601, log law 64.600 bohr^3
model u=1e-04 hartree: alpha 367.400, log law 367.400 bohr^3
model u=1e-06 hartree: alpha 1104.958, log law 1104.958 bohr^3
model C6 uncut: frequency 255.503, double 255.503 a.u.
model C6 VV10: frequency 16.5034, double 16.5034 a.u.
gas n = 0.001 bohr^-3: plasma frequency 0.1121 hartree
gas q v_F/w_p = 0.01: response/local at u=w_p 1.0000
gas q v_F/w_p = 1.00: response/local at u=w_p 0.7212
gas q v_F/w_p = 3.00: response/local at u=w_p 0.0710
metal sphere R=1, w_p=1: C6 classical 0.43301 a.u.
metal sphere R=1, w_p=1: C6 local ALL 0.08333 a.u.
benzene bond lengths: CC 1.40, CH 1.09 angstrom
benzene basis functions: 168
benzene electrons on grid: 42.0000
threshold 1e-03 bohr^-3: alpha(0) 63.9 bohr^3, C6 1144 a.u.
threshold 1e-04 bohr^-3: alpha(0) 115.8 bohr^3, C6 1785 a.u.
threshold 1e-05 bohr^-3: alpha(0) 190.8 bohr^3, C6 2299 a.u.
threshold 1e-06 bohr^-3: alpha(0) 297.8 bohr^3, C6 2669 a.u.
uncut ALL C6: 3359 a.u.
uncut C6 share removed by ALL cutoff: 61.6 percent
ALL with cutoff: alpha(0) 75.7 bohr^3, C6 1290 a.u.
ALL electrons kept: 33.184
VV10 constant C: 0.0093
VV10: alpha(0) 62.6 bohr^3, C6 1783 a.u.
VV10 f-sum: 42.000 electrons
VV10 without gap (C=0): C6 17452 a.u.
RPA static alpha: in-plane 75.60, normal 39.69 bohr^3
finite-field in-plane alpha: 75.62 bohr^3
RPA mean alpha(0): 63.63 bohr^3
RPA C6: 1545 a.u.
C6/RPA: uncut 2.17, ALL 0.83, VV10 1.15
C6 in eV angstrom^6: ALL 771, VV10 1065
RPA C6 in eV angstrom^6: 923
PBE highest occupied level: -0.2318 hartree
tail decay 2 kappa from that level: 1.362 bohr^-1
median |grad n|/n for n = 5e-5 to 2e-4: 1.964 bohr^-1
VV10 tail gap: 0.1788 hartree; gap/|level| 0.7715
ALL border density in exponential tail: 6.04e-05 bohr^-3
```
